# Amorphized Silicon Carbide: Lost Stacking and the Case for Hot Implantation

A process calculation for an implanted 4H-SiC device must settle what crystal remains after the anneal. If the ion dose has amorphized the surface layer, may the next stage of the calculation start from perfect 4H-SiC, as it might start from perfect silicon after solid-phase regrowth? If so, the wafer can be implanted cold and repaired later. If not, it has to be heated during implantation so that the amorphous layer never forms.

The belief behind the first choice is reasonable. An amorphous layer on Si(001) lies on a crystalline seed, and atoms that join the seed continue its lattice. Silicon carbide is also tetrahedrally bonded and also has a seed underneath. Moreover, if 4H is the stacking of lowest energy, both the template and the thermodynamics seem to favour its return.

Both arguments have a gap. On a flat basal front the template does not specify the stacking, and the stacking of lowest bulk energy need not be the one of lowest energy at a growing front. The conclusion concerns that front, not every face of SiC.

## What the seed can dictate

Take ideal tetrahedral bonds and measure length in bond lengths. The four bonds of an atom are unit vectors with

\[
\mathbf b_1+\mathbf b_2+\mathbf b_3+\mathbf b_4=0,\qquad \mathbf b_i\cdot\mathbf b_j=-\tfrac13\quad(i\ne j).
\]

Suppose that \(\mathbf b_1\) and \(\mathbf b_2\) already exist. The missing bonds have the sum \(-(\mathbf b_1+\mathbf b_2)\). Their difference is perpendicular to both existing bonds, because \(\mathbf b_1\cdot\mathbf b_3=\mathbf b_1\cdot\mathbf b_4\), and likewise for \(\mathbf b_2\). Hence

\[
\mathbf b_{3,4}=-\tfrac12(\mathbf b_1+\mathbf b_2)\pm h\,\mathbf n,
\]

where \(\mathbf n\) is the unit vector along \(\mathbf b_1\times\mathbf b_2\). Since \(|\mathbf b_1+\mathbf b_2|^2=2-\tfrac23=\tfrac43\), unit length requires \(h^2=1-\tfrac13=\tfrac23\). Two existing bonds therefore fix the other two. If only one bond exists, the other three can be rotated together about it without changing any bond length or bond angle.

This decides what a front transmits. On Si(001) a surface atom has two bonds to the seed, so the next sites are fixed. On the (11-20) face of 4H-SiC, a side face of the stack, each atom has two bonds within its atomic plane, one backward and one forward. The three existing bonds fix the forward one.

On 4H(0001) the stack consists of bilayers, by which we mean here pairs of atomic planes joined by vertical bonds. (Many texts pair the two closely spaced planes instead; the stacking sequence is the same.) An upper atom is joined to the lower atom of its own bilayer by one vertical bond, and its three upward bonds can take two orientations that fit the lattice. These give the next bilayer two possible lateral positions.

As a test, half of a crystal was removed and rebuilt by the bond rule alone. The rebuilt fraction was 1 for Si(001) and 4H(11-20), and 0 for 4H(0001) and Si(111). The last two cuts exposed upper atoms; a cut just above lower atoms would let the rule add their vertical partners and then stop. The ambiguity thus belongs to a type of face, and silicon has such a face too. In the model below, the energy of the two choices decides whether such a face copies its seed.

Nearest neighbours do not supply that energy difference. Call a bilayer cubic if the lateral shifts below and above it have the same sense, and hexagonal if they are opposite. In the ideal geometry 2H, 3C, 4H and 6H all have 4 neighbours at distance 1 and 12 at \(\sqrt{8/3}\approx1.633\). The first difference comes at \(5/3\). Bilayers are \(4/3\) apart and the two atoms of a vertical bond are 1 apart, so the upper atom below a given bilayer and the lower atom above it differ in height by \(2(4/3)-1=5/3\). They lie on one vertical line if the two shifts cancel, that is, if the bilayer between them is hexagonal. The number of such neighbours per atom equals the hexagonal fraction: 0 for 3C, 1/2 for 4H. Pair energies that reach only the first two shells therefore cannot distinguish these polytypes. The difference must come from longer-ranged or many-atom energies.

## Why the bulk ground state need not grow

Let \(s_i=\pm1\) be the sense of the shift from bilayer \(i\) to bilayer \(i+1\). A model with two couplings assigns the energy

\[
E=-J_1\sum_i s_i s_{i+1}-J_2\sum_i s_i s_{i+2}
\]

per column, with one Si–C pair in each bilayer. The type of bilayer \(i\) is \(u_i=s_{i-1}s_i\), which is \(+1\) for cubic and \(-1\) for hexagonal. Because \(s_i^2=1\), we have \(s_{i-1}s_{i+1}=u_iu_{i+1}\), and so

\[
E=-J_1\sum_i u_i-J_2\sum_i u_iu_{i+1}.
\]

Take \(J_1>0\) and \(J_2<0\). In a bulk crystal, share each \(J_1\) term equally between the two neighbouring pairs \((u_i,u_{i+1})\) in which it occurs. Each pair then contributes

\[
\begin{aligned}
(+,+)&:\ -J_1+|J_2|,\\
(+,-)\text{ or }(-,+)&:\ -|J_2|,\\
(-,-)&:\ J_1+|J_2|.
\end{aligned}
\]

The mixed pair is lowest if \(-|J_2|<-J_1+|J_2|\), which means \(|J_2|>J_1/2\). A sequence in which every pair is mixed alternates cubic and hexagonal bilayers. Its shifts are \(++--\), repeated, and this is 4H. No other stacking can be lower within the model, since in 4H every pair makes its lowest possible contribution.

Now let the crystal grow on a flat front, one bilayer at a time. Assume that completed bilayers are frozen and that the bulk couplings hold at the front. Adding bilayer \(n+1\) chooses \(s_n\), and thereby the type \(u_n\) of the bilayer it covers. The terms that depend on this choice are

\[
E_n=-u_n\,(J_1+J_2u_{n-1}).
\]

After a hexagonal bilayer, \(u_{n-1}=-1\), the bracket is \(J_1+|J_2|>0\) and a cubic bilayer is preferred. After a cubic bilayer the bracket is \(J_1-|J_2|\). If \(|J_2|<J_1\), a cubic bilayer is preferred again, and so on. In the window

\[
\frac{J_1}{2}<|J_2|<J_1
\]

4H is the bulk ground state, yet choosing the lowest energy at each step produces 3C.

The factor of two between the limits comes from counting neighbours. Changing one bilayer from cubic to hexagonal inside 3C costs \(2J_1+4J_2\), because it has a \(J_2\) term with the bilayer on each side. At the front the upper partner does not exist yet, and the cost is \(2J_1+2J_2\). With the round model values \(J_1=3\) meV and \(J_2=-2\) meV per pair, which are not fitted to SiC, the change gains 2 meV in the bulk but costs 2 meV at the front. The bulk energies are \(-2\) meV per pair for 4H and \(-1\) meV for 3C. The lower energy of 4H is real, but a front that adds single bilayers has no access to it while older layers stay frozen.

The restriction to single bilayers matters. Suppose that two bilayers are added together after a cubic one. The choice of hexagonal then cubic contributes \(2J_2=-4\) meV per column, while two cubic choices contribute \(-2(J_1+J_2)=-2\) meV. The first is lower, and 4H continues. What follows is therefore a statement about growth by single bilayers.

If flat parts of the front end at different bilayers of the seed and grow independently, they can also start different cubic crystals. Beyond the front, the preferred growth repeats the last shift of the seed. Of the four terminations of 4H, two start the twin with all shifts \(+\) and two the twin with all shifts \(-\). Where two such domains meet, each new bilayer changes their relative lateral position by two steps on a cycle of three. They are in register in only one bilayer out of three, so a boundary must remain. This is a residual defect that comes from stacking alone, without any impurity or leftover amorphous material.

## How much 4H survives

At finite temperature the choice is statistical. Let \(m\) Si–C pairs choose their stacking together, as in a small nucleus, one bilayer thick, on the front. The two choices differ in energy by \(2m(J_1+J_2u_{n-1})\). Boltzmann weights give the probability of a cubic bilayer after a cubic one, \(a\), and after a hexagonal one, \(b\):

\[
a=\frac1{1+e^{-2m(J_1+J_2)/kT}},\qquad
b=\frac1{1+e^{-2m(J_1-J_2)/kT}}.
\]

Take \(T=1500\) K, so that \(kT=129.3\) meV, and \(m=50\). The exponents are \(100/129.3=0.773\) and \(500/129.3=3.87\), which give \(a=0.684\) and \(b=0.980\).

In a long grown layer the cubic fraction \(c\) no longer changes from one bilayer to the next:

\[
c=ca+(1-c)b\quad\Rightarrow\quad c=\frac{b}{1-a+b}=0.756 .
\]

Perfect 4H would have \(c=1/2\). The result is not clean 3C either. A cubic run has mean length \(1/(1-a)\approx3.2\) bilayers before a hexagonal bilayer reverses the shifts, so these parameters describe a cubic-rich, heavily faulted stack. For \(m(J_1+J_2)\gg kT\), \(a\to1\) and the layer tends to clean 3C. In the opposite limit, where all the energy differences are small compared with \(kT\), \(a=b=1/2\) and \(c=1/2\). That random stack has the same cubic fraction as 4H but not its order, so a correct average fraction does not prove that 4H has returned.

To copy 4H, the front must place a hexagonal bilayer after each cubic one and a cubic one after each hexagonal one. For an even number \(N\) of bilayers,

\[
P_N=[(1-a)b]^{N/2}.
\]

Here \((1-a)b=0.309\) per two bilayers. A 100 nm layer with a bilayer height of 0.25 nm has \(N=400\), and

\[
\log_{10}P_{400}=200\log_{10}(0.3092)\approx-102 .
\]

This is the probability of a faultless copy in one region that chooses its stacking as a unit. It is not the fraction of 4H-like material.

The conclusion does not rest on the choice of \(m\) or \(T\). If \(J_1+J_2>0\), then \(a>1/2\), hence \(1-a<1/2\), while \(b<1\). Therefore \(P_N<2^{-N/2}\) for every lateral size of such a nucleus and every temperature. For 400 bilayers this upper bound is about \(10^{-60}\). Within this growth model, no choice of annealing temperature repairs the copying.

The control case is a cubic seed with \(J_1=10\) meV and \(J_2=0\), again at 1500 K with \(m=50\). These are model values, not data for silicon. Now \(a=b\), and the chance of an error per bilayer is about \(e^{-1000/129.3}\approx4.4\times10^{-4}\). The whole layer is copied with probability 0.84. An isolated error makes a twin, and growth beyond it is cubic again. The geometrical ambiguity is the same, but here bulk and front prefer the same stacking, and the preference of 1000 meV per nucleus is well above \(kT\). Both conditions matter: with \(J_1=1\) meV the preference would be only 100 meV, and the chance of an error per bilayer would be 0.32. The nucleus size matters in the same way: with \(J_1=10\) meV but \(m=20\), the whole layer is copied with probability only \(2\times10^{-8}\).

## Where the argument stops

If \(|J_2|>J_1\), the front itself favours 4H. With \(J_1=2\) meV, \(J_2=-3\) meV and the same \(m\) and \(T\), \(\log_{10}P_{400}\) is still \(-34.7\), because the preference of 100 meV per nucleus is below \(kT\) and must be obeyed at 200 places. Merely exceeding \(kT\) is not enough: at a preference of \(3kT\), \(P_{400}\) is still about \(6\times10^{-5}\). Larger nuclei change the verdict. For large \(m\) the dominant error is a cubic bilayer after a cubic one, with probability near \(e^{-2m|J_1+J_2|/kT}\) at each of 200 places. Setting \(200\,e^{-2m|J_1+J_2|/kT}=-\ln0.9\) gives \(m\approx488\) pairs for a 90 percent chance of a perfect copy. Basal regrowth of 4H is therefore not forbidden by geometry. When single bilayers are added, it needs a front preference of the right sign and enough pairs acting together.

A front that exposes side faces is another exception. The (11-20) face carries the stacking sequence in its bonds, and the side of a surface step can do the same. This matters for devices, whose wafers are commonly cut about 4° off the basal plane. With steps one bilayer high, the terraces are only \(0.25/\tan4^\circ\approx3.6\) nm wide, while a compact nucleus of 488 pairs would be about 7 nm across. A nucleus of 50 pairs, about 2 nm across, would fit on such a terrace, so the width alone does not exclude nucleation there. The flat-front result cannot be carried over to such a wafer without examining the steps. Whether a real amorphous–crystal interface keeps such steps, and whether growth from them outruns nucleation on the flat parts, lies outside this model. So do nuclei several bilayers thick, which can favour 4H even where single bilayers do not, as well as strain, impurities, interface roughness and the rearrangement of completed layers during a long anneal. Couplings beyond the second are also left out, and small ones matter. With \(J_1=3\) meV and \(J_2=-2\) meV, an added term \(-J_3\sum_i s_i s_{i+3}\) puts 6H below 4H in the bulk for \(J_3<-1/3\) meV, and \(J_3=1.2\) meV makes the front copy 4H.

## What hot implantation avoids

The remedy is to keep the crystal from being lost. Let each ion create a disordered pocket of area \(\sigma\), let \(F\) be the ion flux, and let \(f\) be the fraction of the area occupied by pockets. New pockets count only where the crystal is intact, and pockets recover at the rate \(R=\nu e^{-E_r/kT}\):

\[
\frac{df}{dt}=\sigma F(1-f)-Rf=\sigma F-\lambda f,\qquad \lambda=\sigma F+R .
\]

Starting from \(f=0\), the solution is

\[
f=f_s\,(1-e^{-\lambda t}),\qquad f_s=\frac{\sigma F}{\lambda}.
\]

Assume that the layer collapses into the amorphous state when \(f\) reaches \(f_c\). Solving \(f(t_c)=f_c\) for the time and multiplying by \(F\) gives the amorphization dose

\[
\Phi_c=-\frac F\lambda\ln\!\left(1-\frac{f_c}{f_s}\right),\qquad f_s>f_c .
\]

It diverges when \(f_s\) falls to \(f_c\), that is, when \(R=\sigma F(1-f_c)/f_c\). Inserting \(R\) and taking the logarithm gives the critical temperature

\[
T_c=\frac{E_r}{k\ln\!\left[\dfrac{\nu f_c}{\sigma F(1-f_c)}\right]} .
\]

Above \(T_c\) no dose amorphizes the layer in this model. A higher flux reduces the logarithm and raises \(T_c\), so a safe temperature has to be quoted together with the flux.

As model values, not data for a particular ion, take \(\sigma=10^{-18}\ \mathrm{m^2}\), \(F=10^{16}\ \mathrm{m^{-2}\,s^{-1}}\), \(E_r=1.5\) eV, \(\nu=10^{13}\ \mathrm{s^{-1}}\) and \(f_c=0.5\). Then \(\sigma F=0.01\ \mathrm{s^{-1}}\), the logarithm is \(\ln10^{15}=34.5\), and \(T_c=504\) K. At ten times the flux it is 540 K. The amorphization dose is \(6.9\times10^{17}\ \mathrm{m^{-2}}\) at 300 K and only slightly higher, \(7.5\times10^{17}\ \mathrm{m^{-2}}\), at 480 K. With this single, large \(E_r\), moderate heating below \(T_c\) buys little until the divergence is close. A smaller \(E_r\) spreads the rise: for \(E_r=0.3\) eV and \(\nu\) chosen to keep the same \(T_c\), the dose at 480 K is 1.6 times that at 300 K. An event-by-event simulation of pockets gave steady fractions of 0.589 at 5 K below \(T_c\) and 0.416 at 5 K above it, with a sampling error of about 0.002 (\(f_s\) is 0.586 and 0.416), on opposite sides of \(f_c\).

Now implant \(\Phi=2\times10^{18}\ \mathrm{m^{-2}}\). At 300 K this is well beyond the amorphization dose. At 800 K, \(R=3.6\times10^3\ \mathrm{s^{-1}}\), and the pocket fraction is about \(0.01/3552=2.8\times10^{-6}\). The crystal survives, and the basal front with its stacking problem never forms.

It does not survive undamaged. Let a fraction \(\chi\) of the recoveries leave a stable defect. The number \(g\) of these per area \(\sigma\) obeys \(dg/dt=\chi Rf\), so that

\[
g=\chi R f_s\left[t-\frac{1-e^{-\lambda t}}{\lambda}\right].
\]

For \(R\gg\sigma F\) we have \(Rf_s\to\sigma F\), and for \(\lambda t\gg1\) the second term in the bracket is negligible. Then \(g\to\chi\sigma Ft=\chi\sigma\Phi\). With \(\chi=0.01\) this is \(0.01\times2=0.02\) per pocket area, or \(2\times10^{16}\) defects per square metre: one for every hundred ions. The pocket fraction is tiny because recovery is fast, while the stable defects keep accumulating with dose. The model leaves out their migration, clustering and later removal, so it does not replace a study of the final anneal.

For implanted qubits the decision can differ. At a dose of \(10^{15}\ \mathrm{m^{-2}}\) and 300 K, the pocket fraction is \(1.0\times10^{-3}\), far below \(f_c\). With these model values, such an implant does not need heating to avoid amorphization. Nor does the model give heating another advantage here, since \(\chi\) was taken to be the same whether a pocket recovers during implantation or in a later anneal. A case for hot implantation at this dose would have to show that the temperature during implantation changes the yield of stable defects.

In the process calculation, then, the dose should first be compared with \(\Phi_c\) at the actual flux and temperature. Below it, the layer can be treated as 4H with defects only if both the pockets and the stable defects are sparse, \(f\ll1\) and \(\chi\sigma\Phi\ll1\). Both conditions matter above \(T_c\), where \(\Phi_c\) is infinite. With the values used here, \(f\) is still about 0.40 at 510 K after a dose of \(2\times10^{18}\ \mathrm{m^{-2}}\). At 800 K a dose of \(10^{20}\ \mathrm{m^{-2}}\) would leave one stable defect per pocket area, and the model cannot say what crystal remains. Close to \(\Phi_c\), or just above \(T_c\), the disordered pockets must be included: with \(f_c=0.5\) they cover almost half the area. Above \(\Phi_c\), on a flat basal front, perfect 4H is not a justified starting state for the next stage unless regrowth has been shown to copy the stacking. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
Fraction of removed half crystal fixed by bonds alone:
  Si(001): 1.00
  Si(111): 0.00
  4H(0001): 0.00
  4H(11-20): 1.00
Neighbours per atom at 1, 1.633, 1.667 bond lengths:
  3C: 4, 12, 0.000
  2H: 4, 12, 1.000
  4H: 4, 12, 0.500
  6H: 4, 12, 0.333
Couplings J1, J2: 3.0, -2.0 meV per pair
  bulk energy 3C: -1.000 meV per pair
  bulk energy 2H: 5.000 meV per pair
  bulk energy 4H: -2.000 meV per pair
  bulk energy 6H: -1.667 meV per pair
4H terminations growing cubic twin +, -: 2, 2
Regrowth: T = 1500 K, kT = 129.3 meV, m = 50
Layer: 100 nm, bilayer 0.25 nm, N = 400
P(cubic after cubic) a = 0.6843
P(cubic after hexagonal) b = 0.9795
Long-run cubic bilayer fraction: 0.7563
4H copy probability per two bilayers: 0.3092
log10 copy probability, whole layer: -101.9
log10 upper bound for any m, T: -60.2
Alternative J1, J2: 2.0, -3.0 meV per pair
  log10 copy probability at m = 50: -34.7
  m for 90 percent copy probability: 488 pairs
Cubic control J1 = 10 meV, J2 = 0: whole-layer copy probability 0.840
Pocket area 1.0e-18 m^2; flux 1.0e+16 m^-2 s^-1
Recovery energy 1.50 eV; attempt rate 1.0e+13 s^-1
Critical pocket fraction 0.50; stable-defect yield 0.01
Amorphization dose at 300 K: 6.931e+17 m^-2
Amorphization dose at 480 K: 7.549e+17 m^-2
Critical temperature: 504.0 K; at tenfold flux: 540.0 K
Simulated steady fraction 5 K below, above: 0.589, 0.416
High dose: 2.0e+18 m^-2; low qubit dose: 1.0e+15 m^-2
Pocket fraction, high dose, 300 K (before collapse rule): 0.865
Recovery rate at 800 K: 3.552e+03 s^-1
Pocket fraction, high dose, 800 K: 2.816e-06
Stable defects per cell, high dose, 800 K: 0.0200
Stable defects per area, high dose, 800 K: 2.000e+16 m^-2
Pocket fraction, low qubit dose, 300 K: 9.995e-04
```
